# The kicked rotor as a tight-binding chain, with numerical localization: verification in Python

```python
# Quantum kicked rotor as a tight-binding chain.
# Result under test: a Floquet state with phase omega, kick V(theta) and free
# phase tau*n^2/2 obeys  tan(phi_n/2) ubar_n = sum_r W_r ubar_(n-r),
# phi_n = omega - tau*n^2/2,  W = tan(V/2),  ubar = (u_after + u_before)/2.
# For V = kappa*cos(theta) momentum spreading saturates in an exponential
# profile; for V = 2*arctan(k*cos(theta)) the growth rate is arcsinh(1/k).
# n: angular momentum level, d: distance from the starting level.
# All quantities are dimensionless; time is counted in kicks.
import numpy as np
from scipy import fft, linalg
from scipy.special import jv

tau = (1 + np.sqrt(5)) / 2
rng = np.random.default_rng(7)
print(f"free-phase parameter tau = {tau:.6f}")

# ---------- tangent chain for a weak cosine kick ----------
kappa_weak = 2.0
size = 128
levels = np.arange(size) - size // 2
r = np.rint(fft.fftfreq(size, 1 / size)).astype(int)
kick_matrix = linalg.circulant((-1j) ** (r % 4) * jv(r, kappa_weak))
floquet = np.exp(-0.5j * tau * levels**2)[:, None] * kick_matrix
eigenvalues = linalg.eigvals(floquet)
assert np.max(np.abs(np.abs(eigenvalues) - 1)) < 1e-10
omegas = np.sort(-np.angle(eigenvalues))

theta_q = 2 * np.pi * np.arange(2000) / 2000
w_theta = np.tan(kappa_weak * np.cos(theta_q) / 2)
hop = np.array([np.mean(w_theta * np.cos(m * theta_q)) for m in r])
hop_matrix = linalg.circulant(hop)


def smallest_chain_eigenvalue(omega):
    sites = np.tan((omega - tau * levels**2 / 2) / 2)
    return np.min(np.abs(linalg.eigvalsh(np.diag(sites) - hop_matrix)))


worst = max(smallest_chain_eigenvalue(w) for w in omegas)
gaps = np.diff(omegas)
widest = np.argmax(gaps)
between = smallest_chain_eigenvalue(omegas[widest] + gaps[widest] / 2)
assert worst < 1e-7
assert between >= 0.999 * gaps[widest] / 4
decay_hop = -0.5 * np.log(abs(hop[17] / hop[15]))
decay_pole = np.arccosh(np.pi / kappa_weak)
assert abs(decay_hop - decay_pole) < 1e-5
assert np.max(np.abs(hop[0:20:2])) < 1e-13
print(f"weak kick kappa = {kappa_weak:.1f}, levels on ring = {size}")
print(f"hoppings W1, W3, W5 = {hop[1]:.5f}, {hop[3]:.5f}, {hop[5]:.5f}")
print(f"hopping decay per level: sum {decay_hop:.5f}, pole {decay_pole:.5f}")
print(f"largest chain |eigenvalue| nearest 0 at eigenphases = {worst:.1e}")
print(f"widest eigenphase gap = {gaps[widest]:.4f} rad")
print(f"chain |eigenvalue| nearest 0 at gap centre = {between:.4f}")

# ---------- statistics of the site energies ----------
n_long = np.arange(1, 300001, dtype=float)
phase_long = 0.3 - np.mod(tau * n_long**2 / 2, 2 * np.pi)
tangents = np.tan(phase_long / 2)
fraction = np.mean(np.abs(tangents) < 1)
first = abs(np.mean(np.exp(1j * np.diff(phase_long))))
second = abs(np.mean(np.exp(1j * np.diff(phase_long, 2))))
assert abs(fraction - 0.5) < 0.01 and first < 0.02 and second > 0.999
print(f"fraction of site energies with |T|<1 = {fraction:.4f}")
print(f"phase coherence of first differences = {first:.5f}")
print(f"phase coherence of second differences = {second:.5f}")

# ---------- nearest-neighbour chain from the arctangent kick ----------
k_arctan = 20.0
t_hop = k_arctan / 2
gamma_formula = np.arcsinh(1 / k_arctan)
chain_length, samples = 400, 20000
omega_grid = 2 * np.pi * (np.arange(samples) + 0.37) / samples


def averaged_growth(tau_value):
    ratio = np.full(samples, np.inf)
    total = np.zeros(samples)
    for n in range(1, chain_length + 1):
        site = np.tan((omega_grid - tau_value * n**2 / 2) / 2)
        ratio = site / t_hop - 1 / ratio
        total += np.log(np.abs(ratio))
    return np.mean(total) / chain_length


# known contribution of the two chain ends to the logarithm
end_term = (gamma_formula - np.log(2 * np.cosh(gamma_formula))) / chain_length
growth_generic = averaged_growth(tau) - end_term
growth_resonant = averaged_growth(4 * np.pi) - end_term
# logarithmic singularities limit the accuracy of the phase quadrature
assert abs(growth_generic - gamma_formula) < 5e-4
assert abs(growth_resonant - gamma_formula) < 1e-3
ratio = 1.0
ratios = np.empty(len(tangents))
for i, site in enumerate((tangents / t_hop).tolist()):
    ratio = site - 1 / ratio
    ratios[i] = ratio
gamma_single = np.mean(np.log(np.abs(ratios)))
# statistical error of one product of this length is about one percent
assert abs(gamma_single / gamma_formula - 1) < 0.05
print(f"arctangent kick k = {k_arctan:.0f}: arcsinh(1/k) = {gamma_formula:.5f}")
print(f"phase-averaged growth per level, generic tau = {growth_generic:.5f}")
print(f"phase-averaged growth per level, tau=4pi = {growth_resonant:.5f}")
print(f"growth per level, single omega, 300000 sites = {gamma_single:.5f}")

# ---------- Floquet eigenstates on a ring ----------
ring = 1024
n_ring = np.arange(ring) + 37.0
theta_ring = 2 * np.pi * np.arange(ring) / ring
half_free = np.exp(-0.25j * tau * n_ring**2)


def kick_on_ring(potential):
    return linalg.circulant(fft.fft(np.exp(-1j * potential)) / ring)


def eigenstates(potential):
    # A symmetric unitary matrix has commuting real and imaginary parts,
    # hence real eigenvectors.
    sym = half_free[:, None] * kick_on_ring(potential) * half_free
    mix = np.cos(1.0) * sym.real + np.sin(1.0) * sym.imag
    vectors = linalg.eigh((mix + mix.T) / 2)[1]
    image = sym @ vectors
    lam = np.sum(vectors * image, axis=0)
    assert np.max(np.abs(image - vectors * lam)) < 1e-5
    return lam, vectors


def typical_decay(vectors):
    logs = np.log(vectors**2 + 1e-300)
    centre = np.argmax(logs, axis=0)
    column = np.arange(ring)
    distance = np.arange(80, 301)
    mean_log = [0.5 * np.mean(logs[(centre + s) % ring, column]
                              + logs[(centre - s) % ring, column])
                for s in distance]
    return -np.polyfit(distance, mean_log, 1)[0] / 2


gamma_arctan = typical_decay(
    eigenstates(2 * np.arctan(k_arctan * np.cos(theta_ring)))[1])
# finite ring and centring on the maximum leave errors of several percent
assert abs(gamma_arctan / gamma_formula - 1) < 0.15
print(f"arctangent-kick eigenstate amplitude decay = {gamma_arctan:.5f}")

kappa = 10.0
potential = kappa * np.cos(theta_ring)
lam, vectors = eigenstates(potential)
gamma_cos = typical_decay(vectors)
pick = slice(0, ring, 16)
before = half_free[:, None] * vectors[:, pick]
after = kick_on_ring(potential) @ before
half_phi = (-np.angle(lam[pick])[None, :] - tau * n_ring[:, None]**2 / 2) / 2
tangent_error = np.max(np.abs(np.cos(half_phi) * (before - after) / 2j
                              - np.sin(half_phi) * (before + after) / 2))
middle = kick_on_ring(potential / 2) @ before
sine_sum = sum(jv(m, kappa / 2) * np.sin(half_phi - np.pi * m / 2)
               * np.roll(middle, m, axis=0) for m in range(-40, 41))
sine_error = np.max(np.abs(sine_sum))
assert tangent_error < 1e-5 and sine_error < 1e-5
length_cos = 1 / gamma_cos
assert 0.5 < length_cos / (kappa**2 / 4) < 2
print(f"strong kick kappa = {kappa:.0f}, K = kappa*tau = {kappa * tau:.3f}")
print(f"residual of product-form tangent equation = {tangent_error:.1e}")
print(f"residual of sine-form chain = {sine_error:.1e}")
print(f"eigenstate amplitude decay = {gamma_cos:.5f} per level")
print(f"eigenstate localization length = {length_cos:.1f} levels")
print(f"estimate kappa^2/4 = {kappa**2 / 4:.1f} levels")

# ---------- time evolution ----------
grid = 4096
# far from n = 0, so that the mirror level -n lies outside the grid
starts = rng.integers(2500, 20000, size=12).astype(float)
d = np.rint(fft.fftfreq(grid, 1 / grid))
kick_factor = np.exp(-1j * kappa * np.cos(2 * np.pi * np.arange(grid) / grid))


def evolve(first_levels, kicks, tau_value=None, average_from=None):
    # tau_value None: site phases are drawn anew at every kick
    psi = np.zeros((len(first_levels), grid), complex)
    psi[:, 0] = 1
    if tau_value is not None:
        # the constant phase of the starting level is dropped
        free = np.exp(-1j * tau_value * (first_levels[:, None] * d + d**2 / 2))
    spread, profile = [], np.zeros(psi.shape)
    for step in range(1, kicks + 1):
        psi = fft.ifft(psi, axis=1, overwrite_x=True)
        psi *= kick_factor
        psi = fft.fft(psi, axis=1, overwrite_x=True)
        if tau_value is None:
            free = np.exp(2j * np.pi * rng.random(psi.shape))
        psi *= free
        prob = psi.real**2 + psi.imag**2
        spread.append(np.mean(prob @ d**2))
        if average_from is not None and step > average_from:
            profile += prob
    assert np.max(np.abs(prob.sum(axis=1) - 1)) < 1e-9
    if average_from is not None:
        profile /= kicks - average_from
    return np.array(spread), profile


kicks = 3000
spread, profile = evolve(starts, kicks, tau, 1000)
assert abs(spread[0] - kappa**2 / 2) < 1e-8
early, late = np.mean(spread[1000:2000]), np.mean(spread[2000:])
diffusive = kappa**2 / 2 * kicks
edge = np.max(profile[:, np.abs(d) > 2000])
print(f"starting levels = {len(starts)}, grid = {grid}, kicks = {kicks}")
for t in (1, 5, 10, 30, 100, 300, 1000, 3000):
    print(f"<d^2> after {t} kicks = {spread[t - 1]:.1f}")
print(f"mean <d^2>, kicks 1001-2000 = {early:.1f}")
print(f"mean <d^2>, kicks 2001-3000 = {late:.1f}")
print(f"unbroken diffusion kappa^2 t/2 at 3000 kicks = {diffusive:.0f}")
print(f"plateau / (kappa^2/2) = {late / (kappa**2 / 2):.1f} kicks")
print(f"largest averaged probability beyond |d|=2000 = {edge:.1e}")
assert 0.8 < late / early < 1.25
assert late < 0.05 * diffusive
assert edge < 1e-10

distance = np.arange(50, 501)
typical = 0.5 * np.mean(np.log(profile[:, distance])
                        + np.log(profile[:, -distance]), axis=0)
rate = -np.polyfit(distance, typical, 1)[0]
r2_exp = np.corrcoef(distance, typical)[0, 1]**2
r2_gauss = np.corrcoef(distance**2, typical)[0, 1]**2
for s in (50, 100, 200, 400):
    print(f"typical averaged probability at |d|={s}: "
          f"{np.exp(typical[s - distance[0]]):.2e}")
print(f"profile decay rate, |d| 50-500 = {rate:.5f} per level")
print(f"twice eigenstate amplitude decay = {2 * gamma_cos:.5f} per level")
print(f"R^2 exponential = {r2_exp:.4f}, Gaussian = {r2_gauss:.4f}")
assert r2_exp > 0.95 and r2_exp > r2_gauss
assert 0 < rate < 2 * gamma_cos

# ---------- controls ----------
redrawn = evolve(starts, 200)[0]
expected = kappa**2 / 2 * 200
resonant = evolve(starts, 20, 4 * np.pi)[0]
ballistic = kappa**2 * 20**2 / 2
near_zero = 20
mirror_profile = evolve(np.array([float(near_zero)]), kicks, tau, 1000)[1][0]
mirror_ratio = mirror_profile[-2 * near_zero] / mirror_profile[0]
print(f"redrawn phases, 200 kicks: <d^2> = {redrawn[-1]:.0f}")
print(f"diffusion law kappa^2 t/2 at 200 kicks = {expected:.0f}")
print(f"fixed phases, 200 kicks: <d^2> = {spread[199]:.1f}")
print(f"tau=4pi, 20 kicks: <d^2> = {resonant[-1]:.1f}")
print(f"ballistic law kappa^2 t^2/2 at 20 kicks = {ballistic:.1f}")
print(f"start n={near_zero}: averaged P(-n)/P(n) = {mirror_ratio:.3f}")
# interference speckle leaves a sampling error of a few percent
assert abs(redrawn[-1] / expected - 1) < 0.15
assert abs(resonant[-1] / ballistic - 1) < 1e-5
# a finite averaging time leaves close pairs of levels partly unresolved
assert 0.7 < mirror_ratio < 1.4
print("checks complete")
```

Printed output:

```
free-phase parameter tau = 1.618034
weak kick kappa = 2.0, levels on ring = 128
hoppings W1, W3, W5 = 0.69002, 0.07730, 0.00991
hopping decay per level: sum 1.02323, pole 1.02323
largest chain |eigenvalue| nearest 0 at eigenphases = 2.1e-13
widest eigenphase gap = 0.2933 rad
chain |eigenvalue| nearest 0 at gap centre = 0.0924
fraction of site energies with |T|<1 = 0.5004
phase coherence of first differences = 0.00000
phase coherence of second differences = 1.00000
arctangent kick k = 20: arcsinh(1/k) = 0.04998
phase-averaged growth per level, generic tau = 0.04997
phase-averaged growth per level, tau=4pi = 0.04995
growth per level, single omega, 300000 sites = 0.05012
arctangent-kick eigenstate amplitude decay = 0.04977
strong kick kappa = 10, K = kappa*tau = 16.180
residual of product-form tangent equation = 8.6e-12
residual of sine-form chain = 9.4e-12
eigenstate amplitude decay = 0.02443 per level
eigenstate localization length = 40.9 levels
estimate kappa^2/4 = 25.0 levels
starting levels = 12, grid = 4096, kicks = 3000
<d^2> after 1 kicks = 50.0
<d^2> after 5 kicks = 264.1
<d^2> after 10 kicks = 524.2
<d^2> after 30 kicks = 1174.1
<d^2> after 100 kicks = 2451.5
<d^2> after 300 kicks = 3218.0
<d^2> after 1000 kicks = 3871.2
<d^2> after 3000 kicks = 3742.5
mean <d^2>, kicks 1001-2000 = 3711.0
mean <d^2>, kicks 2001-3000 = 3888.1
unbroken diffusion kappa^2 t/2 at 3000 kicks = 150000
plateau / (kappa^2/2) = 77.8 kicks
largest averaged probability beyond |d|=2000 = 6.5e-21
typical averaged probability at |d|=50: 2.76e-03
typical averaged probability at |d|=100: 6.50e-04
typical averaged probability at |d|=200: 1.03e-04
typical averaged probability at |d|=400: 7.13e-07
profile decay rate, |d| 50-500 = 0.02442 per level
twice eigenstate amplitude decay = 0.04886 per level
R^2 exponential = 0.9950, Gaussian = 0.9688
redrawn phases, 200 kicks: <d^2> = 9907
diffusion law kappa^2 t/2 at 200 kicks = 10000
fixed phases, 200 kicks: <d^2> = 2946.8
tau=4pi, 20 kicks: <d^2> = 20000.0
ballistic law kappa^2 t^2/2 at 20 kicks = 20000.0
start n=20: averaged P(-n)/P(n) = 0.971
checks complete
```
